# Why does the current-density xc functional depend on the vorticity, and can this be checked in a solvable model?

I want to apply current-density functional theory to electrons in a semiconductor quantum dot in a magnetic field. The basic variables are the density $n$ and the paramagnetic current $\mathbf j_p$, yet the exchange-correlation (xc) energy is written in terms of $n$ and the vorticity $\boldsymbol\nu=\nabla\times(\mathbf j_p/n)$.

Why is that, why does it imply $\nabla\cdot(n\mathbf A_{xc})=0$, and where does the weak-field term with the factor $k_F/24\pi^2$ come from? Is there a small model in which $E_{xc}$ and $\mathbf A_{xc}$ can be written down and these statements checked?

## Answer

The first two statements follow from gauge invariance. The $k_F$ term needs a further premise, namely that the system behaves locally like a uniform electron gas. I derive all three and then solve a two-electron dot with four oscillator modes, which obeys the first two and shows what replaces the third.

### Conventions

Use atomic units, $\hbar=m^*=e=1$, with $m^*$ the effective mass and $-e$ the electron charge. Spin is not coupled to the field, and the pair interaction $W$ is a function of the positions:

$$H=\sum_i\left[\tfrac12\big(\mathbf p_i+\mathbf A(\mathbf r_i)\big)^2+v(\mathbf r_i)\right]+W,\qquad \mathbf B=\nabla\times\mathbf A .$$

The paramagnetic current is $\mathbf j_p=\sum_i\mathrm{Re}\langle\delta(\mathbf r-\mathbf r_i)\,\mathbf p_i\rangle$. Define

$$\mathbf u=\mathbf j_p/n,\qquad \boldsymbol\nu=\nabla\times\mathbf u,\qquad \mathbf V=\mathbf u+\mathbf A,\qquad C=\tfrac12\int n u^2 ,$$

so that $n\mathbf V$ is the physical particle current. With $T=\sum_i p_i^2/2$, the energy of any state is

$$E=\langle T+W\rangle+\int nv+\tfrac12\int nV^2-C. \tag{1}$$

Let $F[n,\mathbf j_p]$ and $T_s[n,\mathbf j_p]$ be the infima of $\langle T+W\rangle$ and $\langle T\rangle$ over all ensembles with the given densities. With $E_H$ the Hartree energy,

$$E_{xc}=F-T_s-E_H .$$

For given potentials, the last three terms of (1) are fixed by $n$ and $\mathbf j_p$. A ground state, or an ensemble of degenerate ground states, therefore attains the infimum for its own densities.

Where the derivatives exist, stationarity gives $\delta F/\delta\mathbf j_p=-\mathbf A$ and $\delta T_s/\delta\mathbf j_p=-\mathbf A_s$. Here $\mathbf A_s$ is the vector potential of the non-interacting Kohn–Sham system with the same densities. Hence

$$\mathbf A_{xc}\equiv\frac{\delta E_{xc}}{\delta\mathbf j_p}=\mathbf A_s-\mathbf A .$$

### The general statement

Multiply every wavefunction by $\exp[i\sum_i\lambda(\mathbf r_i)]$, with $\lambda$ smooth and single-valued. This leaves $n$ and $\langle W\rangle$ unchanged, replaces $\mathbf u$ by $\mathbf u+\nabla\lambda$, and changes the kinetic energy by

$$\int\left(\mathbf j_p\cdot\nabla\lambda+\tfrac12n|\nabla\lambda|^2\right),$$

which is the change of $C$. The shift is the same for every ensemble in the search, and the map between the old and new ensembles is one-to-one. So $F-C$ and $T_s-C$ are invariant, and so is $E_{xc}$.

If $n>0$ throughout a simply connected region, two fields $\mathbf u$ with the same curl differ by a gradient. Therefore

$$E_{xc}[n,\mathbf j_p]=\bar E_{xc}[n,\boldsymbol\nu]. \tag{2}$$

Write $\mathbf M=\delta\bar E_{xc}/\delta\boldsymbol\nu$. At fixed $n$ we have $\delta\boldsymbol\nu=\nabla\times(\delta\mathbf j_p/n)$. For variations that vanish at the boundary, integration by parts gives $\delta E_{xc}=\int(\nabla\times\mathbf M)\cdot\delta\mathbf j_p/n$, so

$$n\mathbf A_{xc}=\nabla\times\mathbf M,\qquad \nabla\cdot(n\mathbf A_{xc})=0. \tag{3}$$

For the weak-field term, take a three-dimensional gas of uniform density in a uniform field, with no physical current in its bulk. Then $\mathbf V=0$ and $\boldsymbol\nu=-\mathbf B$. Define the orbital susceptibility $\chi_L$ by the change $-\tfrac12\chi_LB^2$ of the energy per volume at fixed $n$, with the de Haas–van Alphen oscillations excluded. Without interaction it has Landau's value

$$\chi_{L0}=-\frac{k_F}{12\pi^2},\qquad k_F=(3\pi^2n)^{1/3}.$$

The interacting and non-interacting gases in the same field have the same $n$ and $\mathbf j_p$, so the external terms of (1) cancel in their difference. The xc energy per volume thus changes by $-\tfrac12(\chi_L-\chi_{L0})\nu^2$. The local weak-field approximation assumes this at each point:

$$\bar E_{xc}[n,\boldsymbol\nu]\approx\bar E_{xc}[n,0]+\int\frac{k_F}{24\pi^2}\left(\frac{\chi_L}{\chi_{L0}}-1\right)\nu^2\,d^3r. \tag{4}$$

### The model: two electrons, four modes

Put two electrons in a plane, with an elliptical parabolic confinement and a harmonic repulsion:

$$v=\tfrac12(\omega_x^2x^2+\omega_y^2y^2),\qquad W=-\tfrac14\gamma^2|\mathbf r_1-\mathbf r_2|^2,\qquad \gamma<\omega_x,\omega_y .$$

Take $\mathbf A=G\,\mathbf r$, where $G$ is any constant real $2\times2$ matrix with $B=G_{yx}-G_{xy}>0$. Its three symmetric components are gauge freedom. In the plane, $B$, $\nu$ and $M$ denote $z$ components.

In the coordinates $\mathbf r_\pm=(\mathbf r_1\pm\mathbf r_2)/\sqrt2$ the Hamiltonian splits into two planar oscillators in the field $B$. Their confinement frequencies are $\omega_{i+}=\omega_i$ and $\omega_{i-}=\sqrt{\omega_i^2-\gamma^2}$, for $i=x,y$. For each oscillator define

$$\Omega_\pm=\sqrt{(\omega_{x\pm}+\omega_{y\pm})^2+B^2},\qquad \alpha_\pm=\frac{\omega_{x\pm}}{\omega_{x\pm}+\omega_{y\pm}},\qquad \beta_\pm=1-\alpha_\pm .$$

Dropping the label $\pm$ for a moment, try a state with

$$|\psi|^2\propto e^{-\Omega(\alpha x^2+\beta y^2)},\qquad \mathbf V=B\,(-\beta y,\ \alpha x).$$

The difference $\mathbf V-\mathbf A$ is curl-free, so it is the gradient of a phase. The imaginary part of the Schrödinger equation is $\nabla\cdot(|\psi|^2\mathbf V)=0$, which holds. The real part requires $\alpha^2(\Omega^2-B^2)=\omega_x^2$ and $\beta^2(\Omega^2-B^2)=\omega_y^2$, which also hold, and it gives the energy $\Omega/2$.

The two normal frequencies of the oscillator obey $\omega_1^2+\omega_2^2=\omega_x^2+\omega_y^2+B^2$ and $\omega_1\omega_2=\omega_x\omega_y$. Their sum is $\Omega$, so $\Omega/2$ is the zero-point energy and $\psi$ is the ground state. The product $\psi_+\psi_-$ is symmetric under exchange, so the two-electron ground state is a singlet with $E=(\Omega_++\Omega_-)/2$.

### Density, current and vorticity

Introduce

$$s_x=\frac14\sum_\pm\frac1{\alpha_\pm\Omega_\pm},\qquad s_y=\frac14\sum_\pm\frac1{\beta_\pm\Omega_\pm},\qquad g=\frac14\sum_\pm\frac1{\Omega_\pm},\qquad \kappa=\frac1{s_x}+\frac1{s_y}.$$

The position $\mathbf r_1=(\mathbf r_++\mathbf r_-)/\sqrt2$ is Gaussian with variances $s_x$ and $s_y$. At fixed $x_1=x$, the mean of $x_\pm$ is $x/(2\sqrt2\,\alpha_\pm\Omega_\pm s_x)$, and likewise for $y$ with $\beta_\pm$ and $s_y$. Averaging the velocity $(\mathbf V_++\mathbf V_-)/\sqrt2$ of electron 1 then gives

$$n=\frac{e^{-x^2/2s_x-y^2/2s_y}}{\pi\sqrt{s_xs_y}},\qquad \mathbf V=Bg\,\mathbf t,\qquad \mathbf t=\left(-\frac y{s_y},\ \frac x{s_x}\right). \tag{5}$$

The field $\mathbf t$ runs along the ellipses of constant density and satisfies

$$n\mathbf t=\nabla\times(n\hat{\mathbf z}),\qquad \nabla\times\mathbf t=\kappa\hat{\mathbf z},\qquad \tfrac12\int nt^2=\kappa .$$

So $\mathbf u=Bg\,\mathbf t-G\mathbf r\equiv K\mathbf r$ is linear in $\mathbf r$, with

$$C=(K_{xx}^2+K_{yx}^2)\,s_x+(K_{xy}^2+K_{yy}^2)\,s_y ,$$

and the vorticity is uniform:

$$\nu=K_{yx}-K_{xy}=-\eta B,\qquad \eta=1-g\kappa. \tag{6}$$

The ratios $g/s_x$ and $g/s_y$ are the harmonic means of $\alpha_\pm$ and of $\beta_\pm$, with weights proportional to $1/\Omega_\pm$. The corresponding arithmetic means add up to one. Hence $\eta\ge0$, with equality precisely when $\alpha_+=\alpha_-$, that is, when $\gamma=0$ or $\omega_x=\omega_y$.

Both the interaction and the ellipticity are therefore needed for this ground state to have vorticity. From here on both are present, so $\nu<0$.

Inserting (5) into (1) gives

$$F=C+\tfrac12(\Omega_++\Omega_-)-\omega_x^2s_x-\omega_y^2s_y-B^2g^2\kappa. \tag{7}$$

### The Kohn–Sham system

For a single doubly occupied orbital, $\mathbf u$ is the gradient of the phase and $\nu=0$. To carry the vorticity (6), use an ensemble. With $S$ the symmetric part of $K$, take

$$\phi_l=\sqrt n\;e^{i\,\mathbf r\cdot S\mathbf r/2}\;e^{-|\nu|r^2/4}\,\frac{\left[\sqrt{|\nu|/2}\,(x-iy)\right]^l}{\sqrt{l!}},\qquad l=0,1,2,\dots$$

Member $l$ of the ensemble has both electrons in the normalised orbital $\phi_l$ and has weight $\tfrac12\int|\phi_l|^2$.

At each point, $|\phi_l|^2/n$ is a Poisson distribution in $l$ with mean $|\nu|r^2/2$. The density is therefore $n$. The mean phase gradient is $S\mathbf r+\tfrac\nu2(-y,x)=K\mathbf r$, so the current is reproduced too.

Now choose zero scalar potential and

$$\mathbf A_s=\tfrac12\mathbf t-\mathbf u,\qquad B_s=\tfrac12\kappa+|\nu|. \tag{8}$$

With $\boldsymbol\Pi=\mathbf p+\mathbf A_s$ and $Q=\Pi_x-i\Pi_y$, the commutator $[\Pi_x,\Pi_y]=-iB_s$ gives

$$\tfrac12\Pi^2=\tfrac12Q^\dagger Q+\tfrac12B_s .$$

Differentiation shows that $Q\phi_l=0$ for every $l$. All the orbitals lie in the lowest Landau level of $B_s$, so the ensemble consists of ground states with two-electron energy $B_s$. Equation (1), with $W=0$ and $\mathbf V=\mathbf t/2$, then yields

$$T_s=C+\tfrac14\kappa+|\nu|. \tag{9}$$

### Checking (2) and (3)

The Hartree energy is $E_H=-\gamma^2(s_x+s_y)$. Subtracting it and (9) from (7) gives

$$E_{xc}=\tfrac12(\Omega_++\Omega_-)-\omega_{x-}^2s_x-\omega_{y-}^2s_y-\left(B^2g^2+\tfrac14\right)\kappa-|\nu|. \tag{10}$$

The symmetric part of $G$ sets the three symmetric components of $K$ at will, without changing $n$ or $\nu$. These components enter $F$ and $T_s$ through $C$, and $C$ has cancelled in (10). This is statement (2).

From (5) and (8), the xc vector potential is

$$\mathbf A_{xc}=\left(\tfrac12-Bg\right)\mathbf t,\qquad n\mathbf A_{xc}=\nabla\times(M\hat{\mathbf z}),\qquad M=\left(\tfrac12-Bg\right)n, \tag{11}$$

where $M$ is chosen to vanish at infinity. So $n\mathbf A_{xc}$ is a curl and has no divergence. Whatever gauge you pick for $\mathbf A$, the xc potential follows the ellipses of constant density.

To check that this $M$ is the derivative with respect to $\nu$, change $B$ and retune $\omega_x$ and $\omega_y$ so that $n$ stays fixed. The Hellmann–Feynman theorem and (1) give $\delta F=-\int n\mathbf A\cdot\delta\mathbf u$. Together with $\delta C=\int n\mathbf u\cdot\delta\mathbf u$, this gives

$$\delta(F-C)=-\int n\mathbf V\cdot\delta\mathbf u=-2Bg\,\delta\nu .$$

For $\nu<0$, equation (9) gives $\delta(T_s-C)=-\delta\nu$. Therefore

$$\left(\frac{\partial E_{xc}}{\partial\nu}\right)_n=1-2Bg=\int M\,d^2r, \tag{12}$$

as $M=\delta\bar E_{xc}/\delta\nu$ requires for a uniform change of $\nu$.

### Numbers

Take a model semiconductor dot with an assumed effective mass of 0.07 electron masses and assumed energies $\hbar\omega_x$ = 5 meV, $\hbar\omega_y$ = 10 meV and $\hbar\gamma$ = 4 meV. A field of 2 T has the cyclotron energy $\hbar eB/m^*$ = 3.31 meV, which is the $B$ of the formulas.

The density then has root-mean-square widths of 11.9 nm along $x$ and 7.43 nm along $y$. Equation (6) gives $\eta$ = 0.00897 and $\hbar\nu$ = −0.0297 meV, and the Hartree energy is -2.8796 meV. Four vector potentials with this same field give the following energies, in meV:

| $\mathbf A$ | $C$ | $F$ | $T_s$ | $F-T_s-E_H$ |
|---|---|---|---|---|
| $\tfrac12B(-y,x)$ | 0.0937 | 5.3813 | 6.9853 | 1.2756 |
| $B(-y,0)$ | 0.1565 | 5.4441 | 7.0481 | 1.2756 |
| $B(0,x)$ | 1.0154 | 6.3030 | 7.9070 | 1.2756 |
| $B(x,x)$ | 2.4294 | 7.7169 | 9.3209 | 1.2756 |

The curl of (11) corresponds to an xc field of 6.32 T. The slope of (10) at fixed density is the ratio of the Jacobians of $(E_{xc},s_x,s_y)$ and $(\nu,s_x,s_y)$ with respect to $(\omega_x,\omega_y,B)$. It comes out as 0.76115, and (12) gives $1-2Bg$ = 0.76115.

### Comparison with the local form (4)

At $B=0$ the variances reduce to $s_i=\tfrac14(1/\omega_i+1/\omega_{i-})$, each monotonic in its own frequency. Every density (5) therefore belongs to one zero-field dot with the same $\gamma$. That dot supplies $\bar E_{xc}[n,0]$ and the zero-field values $g_0$ and $\eta_0$.

At fixed density, $g$ and $\eta$ are even in $B$. Put $B=-\nu/\eta$ into (12), integrate, and use time reversal to include $\nu>0$:

$$\Delta E_{xc}\equiv\bar E_{xc}[n,\nu]-\bar E_{xc}[n,0]=-|\nu|+\frac{g_0}{\eta_0}\,\nu^2+O(\nu^4). \tag{13}$$

In the next table the dot has the confinement given above, and each row is referred to the zero-field dot with that row's density. The values of $\Delta E_{xc}$ come from (10), and all energies are in meV.

| Field (T) | $\nu$ | $\Delta E_{xc}$ | $\Delta E_{xc}+\lvert\nu\rvert$ | $g_0\nu^2/\eta_0$ |
|---|---|---|---|---|
| 0.1 | −0.00148 | −0.00147 | 9.11 × 10⁻⁶ | 9.11 × 10⁻⁶ |
| 2 | −0.0297 | −0.0259 | 0.00372 | 0.00392 |
| 5 | −0.0746 | −0.0503 | 0.0243 | 0.0344 |

The last two columns agree in the weakest field, as (13) requires.

The orbital susceptibility of the zero-field dot is $\chi=-\partial^2E/\partial B^2=-2g_0$. The two weak-field results can thus be set side by side:

| | Vorticity | Change of $F-C$ | Change of $T_s-C$ |
|---|---|---|---|
| Uniform gas, per volume | $-B$ | $-\tfrac12\chi_L\nu^2$ | $-\tfrac12\chi_{L0}\nu^2$ |
| Two-electron dot | $-\eta_0B$ | $-\tfrac12\chi\nu^2/\eta_0$ | $\lvert\nu\rvert$ |

The interacting terms have the same form, the gas being the case $\eta_0=1$. The Kohn–Sham terms differ: in the dot, vorticity requires weight in orbitals beyond $\phi_0$, and by (9) this costs kinetic energy at first order in $|\nu|$. A local term $\int f(n)\,\nu^2$ with a finite coefficient cannot reproduce the resulting cusp in (13). The dot obeys (2) and (3) without having a quadratic weak-field expansion, so the form (4) rests on the uniform-gas premise and does not follow from gauge invariance.